# The umklapp shift of pair-density elements in plane-wave GW: test program

```python
"""
Result under test: with M_nm(k,q,G) = <n k| exp(i(q+G)r) |m k-q> and
k-q = k' + G0 (k' in the stored zone), M(G) = R(G-G0), where
R(G) = <u_nk| exp(iGr) |u_mk'> uses the stored periodic parts.
The effect of omitting G0 is shown in G0W0 for a one-dimensional insulator.
Symbols: a period, b = 2 pi/a, N number of k points, L = N a,
v(p) Fourier transform of the soft-Coulomb interaction 1/sqrt(x^2+w^2).
k and q are integers in units of b/N; G and G0 are integers in units of b.
The factor 'shift' is 1 (correct), 0 (omitted) or -1 (wrong sign).
Hartree atomic units.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import k0

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a, V1, V2, soft = 5.0, 0.30, 0.10, 1.0
b = 2 * np.pi / a
N, GBASIS, GMAX = 7, 4, 10
L = N * a
EDGE = (N - 1) // 2
GLIST = np.arange(-GMAX, GMAX + 1)
ZERO = GMAX                      # position of G = 0 in GLIST


def solve_bloch(kfrac, gmax=GBASIS):
    """Energies and plane-wave coefficients [band, G] at k = kfrac*b."""
    g = np.arange(-gmax, gmax + 1)
    n = len(g)
    h = np.diag(0.5 * (b * (kfrac + g)) ** 2).astype(complex)
    h += V1 / 2 * (np.eye(n, k=-1) + np.eye(n, k=1))
    h += V2 / 2j * (np.eye(n, k=-2) - np.eye(n, k=2))
    e, c = np.linalg.eigh(h)
    return e, c.T


def stored_states(nk):
    """States in the centred zone, coefficients padded by two zeros."""
    half = (nk - 1) // 2
    data = [solve_bloch(i / nk) for i in range(-half, half + 1)]
    eps = np.array([d[0] for d in data])
    coef = np.array([np.pad(d[1], ((0, 0), (2, 2))) for d in data])
    return eps, coef, -half


def restore_from_zero(states):
    """The same states labelled by k = 0..N-1 instead of a centred zone."""
    eps, coef, start = states
    neg = -start
    moved = np.roll(coef[:neg], -1, axis=2)
    return (np.concatenate([eps[neg:], eps[:neg]]),
            np.concatenate([coef[neg:], moved]), 0)


def pair_elements(cn, cm, g0):
    """R_nm(G-g0) for all G in GLIST from plane-wave coefficients."""
    p = (cn.shape[1] - 1) // 2
    pad = GMAX + 2
    wide = np.pad(cn, ((0, 0), (pad, pad)))
    idx = (GLIST - g0)[:, None] + np.arange(-p, p + 1)[None, :] + p + pad
    return np.einsum("nGp,mp->nmG", wide[:, idx].conj(), cm, optimize=True)


def fold(pos, q, nk):
    """Position of k' in the stored list and the integer G0."""
    pos2 = (pos - q) % nk
    return pos2, (pos - q - pos2) // nk


def interaction(p, length):
    p = np.abs(np.asarray(p, float))
    h = np.pi / length
    mean = quad(lambda t: 2 * k0(soft * t), 0, h)[0] / h
    return np.where(p < 1e-12, mean, 2 * k0(soft * np.maximum(p, 1e-12)))


def chi0(states, q, omega, shift):
    eps, coef, _ = states
    nk = len(eps)
    rows, gaps, occ = [], [], []
    for pos in range(nk):
        pos2, g0 = fold(pos, q, nk)
        m = pair_elements(coef[pos], coef[pos2], shift * g0)
        rows += [m[1:, 0], m[0, 1:]]
        gaps += [eps[pos2, 0] - eps[pos, 1:], eps[pos2, 1:] - eps[pos, 0]]
        occ += [np.ones(m.shape[0] - 1), -np.ones(m.shape[0] - 1)]
    t, e, f = np.concatenate(rows), np.concatenate(gaps), np.concatenate(occ)
    weight = f / (1j * omega[:, None] + e)
    return 2 / (nk * a) * ((t.conj().T[None] * weight[:, None, :]) @ t)


def exchange(states, k, band, shift):
    eps, coef, start = states
    total = 0.0
    for q in range(start, start + N):
        pos2, g0 = fold(k - start, q, N)
        m = pair_elements(coef[k - start], coef[pos2], shift * g0)[band, 0]
        total -= np.sum(interaction((q / N + GLIST) * b, L) * abs(m) ** 2) / L
    return total


SCALE = 0.5
node, wt = np.polynomial.legendre.leggauss(80)
FREQ = np.concatenate([[0.0], SCALE * (1 + node) / (1 - node)])
FWT = np.concatenate([[0.0], wt * 2 * SCALE / (1 - node) ** 2])


def correlation(states, shift_chi, shift_sigma):
    """Sigma_c of the valence and conduction edge at their own energies."""
    eps, coef, start = states
    pos, out = EDGE - start, np.zeros(2)
    one = np.eye(len(GLIST))
    for q in range(start, start + N):
        r = np.sqrt(interaction((q / N + GLIST) * b, L))
        rr = r[:, None] * r[None, :]
        chi = chi0(states, q, FREQ, shift_chi)
        wc = rr * (np.linalg.inv(one - rr * chi) - one)
        pos2, g0 = fold(pos, q, N)
        m = pair_elements(coef[pos], coef[pos2], shift_sigma * g0)
        for n in (0, 1):
            w = np.einsum("mG,wGH,mH->wm", m[n], wc, m[n].conj(),
                          optimize=True) / L
            for j in range(w.shape[1]):
                sign = 1 if j == 0 else -1
                d = abs(eps[pos, n] - eps[pos2, j])
                w0 = w[0, j].real
                # static part integrated analytically, remainder on the grid
                rest = w[1:, j].real - w0 * SCALE**2 / (SCALE**2 + FREQ[1:]**2)
                f = (sign * d * rest + w[1:, j].imag * FREQ[1:]) \
                    / (d**2 + FREQ[1:]**2)
                out[n] -= np.sum(FWT[1:] * f) / np.pi \
                    + sign * w0 * SCALE / (2 * (d + SCALE))
    return out


def supercell_reference():
    """Real orbitals of N cells, explicit RPA poles; no k, q or G labels."""
    jmax = (N * (2 * GBASIS + 1) - 1) // 2
    npts = 135
    dx = L / npts
    x = dx * np.arange(npts)
    cols, kin = [np.full(npts, 1 / np.sqrt(L))], [0.0]
    for j in range(1, jmax + 1):
        p = 2 * np.pi * j / L
        cols += [np.sqrt(2 / L) * np.cos(p * x), np.sqrt(2 / L) * np.sin(p * x)]
        kin += [p * p / 2, p * p / 2]
    basis = np.array(cols).T
    pot = V1 * np.cos(b * x) + V2 * np.sin(2 * b * x)
    e, u = np.linalg.eigh(np.diag(kin) + basis.T @ (pot[:, None] * basis) * dx)
    phi = (basis @ u).T
    vp = interaction(2 * np.pi * np.fft.fftfreq(npts, dx), L)
    trans = (phi[:N, None] * phi[None, N:]).reshape(-1, npts)
    field = np.fft.ifft(vp * np.fft.fft(trans, axis=1), axis=1).real
    d = (e[None, N:] - e[:N, None]).ravel()
    s = np.sqrt(d)
    kmat = trans @ field.T * dx
    om2, z = np.linalg.eigh(np.diag(d**2) + 4 * s[:, None] * kmat * s[None, :])
    om = np.sqrt(om2)
    amp = s[:, None] * z / np.sqrt(om)
    sx, sc = np.zeros(2), np.zeros(2)
    for i, n in enumerate((N - 1, N)):
        pairs = phi[n] * phi
        own = np.fft.ifft(vp * np.fft.fft(pairs, axis=1), axis=1).real
        sx[i] = -np.sum(pairs[:N] * own[:N]) * dx
        w2 = 2 * (pairs @ field.T * dx @ amp) ** 2
        side = np.where(np.arange(len(e)) < N, 1, -1)[:, None]
        sc[i] = np.sum(w2 / (e[n] - e[:, None] + side * om[None, :]))
    return e[N - 1:N + 1], sx, sc, om[0]


def oblique_lattice_test():
    """Quadrature of the definition over a three-dimensional cell."""
    recip = np.array([[1.0, 0.2, 0.1], [0.0, 1.1, 0.3], [0.2, 0.0, 0.9]])
    gs = list(itertools.product(range(-2, 3), repeat=3))
    where = {g: i for i, g in enumerate(gs)}
    garr = np.array(gs)
    comps = {(1, 0, 0): 0.2 + 0.1j, (0, 1, 0): 0.15,
             (0, 0, 1): 0.1 - 0.1j, (1, -1, 1): 0.1}

    def solve(k):
        h = np.diag(0.5 * np.sum(((k + garr) @ recip) ** 2, axis=1)).astype(complex)
        for g, i in where.items():
            for d, val in comps.items():
                j = where.get(tuple(np.add(g, d)))
                if j is not None:
                    h[j, i] += val
                    h[i, j] += np.conj(val)
        return np.linalg.eigh(h)[1]

    k, q = np.array([0.4, -0.3, 0.45]), np.array([-0.3, 0.45, -0.2])
    g0 = np.rint(k - q).astype(int)
    kin = k - q - g0
    cn, cm = solve(k)[:, 0], solve(kin)[:, 1]
    pts = np.array(list(itertools.product(range(12), repeat=3))) / 12
    psin = np.exp(2j * np.pi * pts @ (k + garr).T) @ cn
    psim = np.exp(2j * np.pi * pts @ (kin + garr).T) @ cm

    def overlap(g):
        total = 0j
        for h, i in where.items():
            j = where.get(tuple(np.add(h, g)))
            if j is not None:
                total += np.conj(cn[j]) * cm[i]
        return total

    good = bad = 0.0
    for g in itertools.product((-1, 0, 1), repeat=3):
        g = np.array(g)
        direct = np.mean(psin.conj() * np.exp(2j * np.pi * pts @ (q + g)) * psim)
        good = max(good, abs(direct - overlap(g - g0)))
        bad = max(bad, abs(direct - overlap(g)))
    return g0, good, bad


# definition against index shift, three dimensions
g0_3d, dev_good, dev_bad = oblique_lattice_test()
assert np.any(g0_3d != 0) and dev_good < 1e-11 and dev_bad > 1e-2

# direct diagonalization outside the zone against the folded state
ck = solve_bloch(0.40, 12)[1]
e_out, c_out = solve_bloch(0.65, 12)
e_in, c_in = solve_bloch(-0.35, 12)
unfolded = abs(pair_elements(ck[:3], c_out[:3], 0))
folded = abs(pair_elements(ck[:3], c_in[:3], 1))
dev_unfold = np.max(abs(unfolded - folded))
assert np.max(abs(e_out[:3] - e_in[:3])) < 1e-9 and dev_unfold < 1e-8

# self-energies on the seven-point mesh
centred = stored_states(N)
fromzero = restore_from_zero(centred)
eps, coef, start = centred
assert np.isclose(eps[-1, 0], eps[:, 0].max())
assert np.isclose(eps[-1, 1], eps[:, 1].min())
e_ref, x_ref, c_ref, om_min = supercell_reference()
assert np.allclose(eps[-1, :2], e_ref, atol=1e-10)


def both(states, shift_chi, shift_sigma):
    x = np.array([exchange(states, EDGE, n, shift_sigma) for n in (0, 1)])
    return x, correlation(states, shift_chi, shift_sigma)


x_ok, c_ok = both(centred, 1, 1)
x_no, c_no = both(centred, 0, 0)
x_ws, c_ws = both(centred, -1, -1)
x_nc, c_nc = both(centred, 0, 1)
x_ns, c_ns = both(centred, 1, 0)
x_ok0, c_ok0 = both(fromzero, 1, 1)
x_no0, c_no0 = both(fromzero, 0, 0)
assert np.allclose(x_ok, x_ref, atol=1e-10)
assert np.allclose(c_ok, c_ref, atol=1e-6)       # frequency quadrature
assert np.allclose(x_ok0, x_ok, atol=1e-10)
assert np.allclose(c_ok0, c_ok, atol=1e-8)


def gap(x, c):
    return (x + c)[1] - (x + c)[0]


gap_ref = gap(x_ref, c_ref)
assert abs(gap(x_no, c_no) - gap_ref) > 1e-3
assert abs(gap(x_ws, c_ws) - gap_ref) > 1e-3
assert abs(gap(x_no0, c_no0) - gap(x_no, c_no)) > 1e-4

# exchange at Gamma never wraps in the centred zone
gam_ok, gam_no = exchange(centred, 0, 0, 1), exchange(centred, 0, 0, 0)
assert abs(gam_ok - gam_no) < 1e-12 and abs(x_ok[0] - x_no[0]) > 1e-3
wraps = sum(fold(p, q, N)[1] != 0 for p in range(N) for q in range(start, -start + 1))
wraps_edge = sum(fold(N - 1, q, N)[1] != 0 for q in range(start, -start + 1))

# long-wavelength behaviour on a fine mesh
NF = 401
fine = stored_states(NF)
qs = np.array([1, 2]) * b / NF
static = np.array([0.0])
head_ok = np.array([chi0(fine, j, static, 1)[0, ZERO, ZERO].real for j in (1, 2)])
head_no = np.array([chi0(fine, j, static, 0)[0, ZERO, ZERO].real for j in (1, 2)])
e_edge, c_edge = solve_bloch(0.5)
m_edge = pair_elements(c_edge, c_edge, 0)[0, :, ZERO + 1]
slope_law = -2 / np.pi * np.sum(abs(m_edge[1:]) ** 2 / (e_edge[1:] - e_edge[0]))
slope_num = 2 * head_no[0] / qs[0] - head_no[1] / qs[1]
assert abs(head_ok[1] / head_ok[0] - 4) < 0.02
assert abs(slope_num / slope_law - 1) < 5e-3
p2, gf = fold(NF - 1, -1, NF)
lim_ok = abs(pair_elements(fine[1][-1], fine[1][p2], gf)[0, :2, ZERO])
lim_no = abs(pair_elements(fine[1][-1], fine[1][p2], 0)[0, :2, ZERO])
assert abs(lim_ok[0] - 1) < 1e-3 and lim_ok[1] < 0.05
assert np.allclose(lim_no, abs(m_edge[:2]), atol=0.03)

print(f"period a = {a:.1f} bohr, b = {b:.6f} 1/bohr, k points = {N}")
print(f"potential V1 = {V1:.2f}, V2 = {V2:.2f} hartree; softening = {soft:.1f} bohr")
print(f"plane waves per k = {2*GBASIS+1}, G vectors in W = {len(GLIST)}")
print(f"3D test: G0 = {g0_3d.tolist()}")
print(f"3D max deviation from quadrature, shifted: {dev_good:.1e}")
print(f"3D max deviation from quadrature, omitted: {dev_bad:.4f}")
print(f"unfolded diagonalization, max deviation of |M|: {dev_unfold:.1e}")
print(f"wrapped (k,q) pairs: {wraps} of {N*N}; at k = 3b/7: {wraps_edge} of {N}")
pp, gg = fold(N - 1, -1, N)
mg = abs(pair_elements(coef[-1], coef[pp], gg)[0, 0])
mo = abs(pair_elements(coef[-1], coef[pp], 0)[0, 0])
print(f"example k = 3b/7, q = -b/7: k' = {start+pp}b/7, G0 = {gg}b")
print("valence-valence |M|: G/b, v(q+G) [hartree bohr], correct, omitted")
for g in range(-2, 3):
    vv = float(interaction((-1 / N + g) * b, L))
    print(f"  {g:2d}  {vv:.5f}  {mg[ZERO+g]:.5f}  {mo[ZERO+g]:.5f}")
print(f"mean-field edges on the k mesh: {eps[-1,0]:.6f}, {eps[-1,1]:.6f} hartree")
print(f"mean-field gap on the k mesh: {eps[-1,1]-eps[-1,0]:.6f} hartree")
print(f"lowest RPA pole of the supercell: {om_min:.6f} hartree")
print("self-energies [hartree]: x valence, x conduction, c valence, c conduction")
for name, x, c in (("supercell", x_ref, c_ref), ("correct shift", x_ok, c_ok),
                   ("no shift", x_no, c_no), ("wrong sign", x_ws, c_ws),
                   ("no shift in chi0 only", x_nc, c_nc),
                   ("no shift in Sigma only", x_ns, c_ns),
                   ("zone from 0, correct", x_ok0, c_ok0),
                   ("zone from 0, no shift", x_no0, c_no0)):
    print(f"  {name}: {x[0]:.6f} {x[1]:.6f} {c[0]:.6f} {c[1]:.6f}")
    print(f"    gap contribution {gap(x, c):.6f}, error {gap(x, c)-gap_ref:.6f}")
print(f"gap contribution, supercell: {gap_ref*HARTREE_EV:.4f} eV")
print(f"gap contribution, no shift: {gap(x_no, c_no)*HARTREE_EV:.4f} eV")
print(f"largest |Sigma_c(k space) - Sigma_c(supercell)|: "
      f"{np.max(abs(c_ok-c_ref)):.1e} hartree")
print(f"Gamma valence exchange: correct {gam_ok:.6f}, omitted {gam_no:.6f} hartree")
print(f"fine mesh: {NF} k points, q1 = {qs[0]:.6f}, q2 = {qs[1]:.6f} 1/bohr")
print(f"edge |M_vv(0)|, |M_vc(0)| at |q1|, correct: {lim_ok[0]:.5f}, {lim_ok[1]:.5f}")
print(f"edge |M_vv(0)|, |M_vc(0)| at |q1|, omitted: {lim_no[0]:.5f}, {lim_no[1]:.5f}")
print(f"limits |<v|e^ibx|v>|, |<v|e^ibx|c>|: {abs(m_edge[0]):.5f}, {abs(m_edge[1]):.5f}")
print(f"chi0 head at q1, q2, correct: {head_ok[0]:.4e}, {head_ok[1]:.4e} 1/(hartree bohr)")
print(f"chi0 head at q1, q2, omitted: {head_no[0]:.4e}, {head_no[1]:.4e} 1/(hartree bohr)")
print(f"head ratio q2/q1: correct {head_ok[1]/head_ok[0]:.4f}, "
      f"omitted {head_no[1]/head_no[0]:.4f}")
print(f"false slope: mesh {slope_num:.5f}, law {slope_law:.5f} 1/hartree")
print("no test failed")
```

Printed output:

```
period a = 5.0 bohr, b = 1.256637 1/bohr, k points = 7
potential V1 = 0.30, V2 = 0.10 hartree; softening = 1.0 bohr
plane waves per k = 9, G vectors in W = 21
3D test: G0 = [1, -1, 1]
3D max deviation from quadrature, shifted: 1.7e-16
3D max deviation from quadrature, omitted: 0.7553
unfolded diagonalization, max deviation of |M|: 1.2e-15
wrapped (k,q) pairs: 12 of 49; at k = 3b/7: 3 of 7
example k = 3b/7, q = -b/7: k' = -3b/7, G0 = 1b
valence-valence |M|: G/b, v(q+G) [hartree bohr], correct, omitted
  -2  0.09935  0.06390  0.39635
  -1  0.46471  0.39635  0.93339
   0  3.71257  0.93339  0.76338
   1  0.75497  0.76338  0.13906
   2  0.15200  0.13906  0.02161
mean-field edges on the k mesh: 0.025513, 0.344473 hartree
mean-field gap on the k mesh: 0.318960 hartree
lowest RPA pole of the supercell: 0.321592 hartree
self-energies [hartree]: x valence, x conduction, c valence, c conduction
  supercell: -0.686538 -0.160284 0.021679 -0.022924
    gap contribution 0.481652, error 0.000000
  correct shift: -0.686538 -0.160284 0.021679 -0.022924
    gap contribution 0.481652, error -0.000000
  no shift: -0.632576 -0.134817 0.033082 -0.032183
    gap contribution 0.432493, error -0.049159
  wrong sign: -0.488432 -0.091071 0.005362 -0.030475
    gap contribution 0.361524, error -0.120128
  no shift in chi0 only: -0.686538 -0.160284 0.045034 -0.041475
    gap contribution 0.439746, error -0.041906
  no shift in Sigma only: -0.632576 -0.134817 0.033710 -0.027778
    gap contribution 0.436271, error -0.045381
  zone from 0, correct: -0.686538 -0.160284 0.021679 -0.022924
    gap contribution 0.481652, error -0.000000
  zone from 0, no shift: -0.548253 -0.149006 0.016396 -0.056741
    gap contribution 0.326109, error -0.155543
gap contribution, supercell: 13.1064 eV
gap contribution, no shift: 11.7687 eV
largest |Sigma_c(k space) - Sigma_c(supercell)|: 4.3e-16 hartree
Gamma valence exchange: correct -0.693744, omitted -0.693744 hartree
fine mesh: 401 k points, q1 = 0.003134, q2 = 0.006268 1/bohr
edge |M_vv(0)|, |M_vc(0)| at |q1|, correct: 0.99998, 0.00671
edge |M_vv(0)|, |M_vc(0)| at |q1|, omitted: 0.58892, 0.50052
limits |<v|e^ibx|v>|, |<v|e^ibx|c>|: 0.58549, 0.50115
chi0 head at q1, q2, correct: -3.0033e-05, -1.2012e-04 1/(hartree bohr)
chi0 head at q1, q2, omitted: -2.1665e-03, -4.3760e-03 1/(hartree bohr)
head ratio q2/q1: correct 3.9996, omitted 2.0199
false slope: mesh -0.68445, law -0.68419 1/hartree
no test failed
```
